# Cosine exchange energy of two cells against a continuous uniform rotation: a program that tests the result

```python
# Result under test: for two neighbouring cells whose unit magnetizations differ
# by theta, the cosine exchange energy (2 A S/d)(1-cos theta) lies below the
# continuum energy (A S/d) theta^2 of a uniform rotation; at 90 degrees the
# ratio is 8/pi^2, an underestimate of 19 percent.
# A: exchange stiffness, S: face area, d: distance of cell centres,
# Ms: saturation magnetization, theta: angle in radians.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

A = 13e-12            # J/m, rough Permalloy-like value
Ms = 800e3            # A/m, rough
d = 5e-9              # m
S = d**2              # m^2
K_aniso = 500.0       # J/m^3, rough
lattice = 0.355e-9    # m, rough fcc lattice constant
moment_factor = 0.95  # rough Ms(400 K)/Ms(300 K)
eV = const.e
right = np.pi / 2


def direction(angle, tilt=0.0):
    return np.array([np.cos(tilt) * np.cos(angle),
                     np.cos(tilt) * np.sin(angle), np.sin(tilt)])


def cell_energy(vectors, spacing):
    """Energy -A V sum m.laplacian(m), free ends, explicit neighbour sum."""
    total = 0.0
    for i in range(len(vectors)):
        laplacian = np.zeros(3)
        for j in (i - 1, i + 1):
            if 0 <= j < len(vectors):
                laplacian += (vectors[j] - vectors[i]) / spacing**2
        total -= A * S * spacing * np.dot(vectors[i], laplacian)
    return total


def chain_energy(theta, steps):
    vectors = [direction(theta * i / steps) for i in range(steps + 1)]
    return cell_energy(vectors, d / steps)


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def path_energy(path):
    """Integral of A |dm/dx|^2 over S d; path depends on s = x/d."""
    h = 1e-5
    total = 0.0
    for s, w in zip(nodes, weights):
        slope = (path(s + h) - path(s - h)) / (2 * h * d)
        total += w * np.dot(slope, slope)
    return A * S * d * total


def uniform_energy(theta):
    return path_energy(lambda s: direction(theta * s))


# Pair energies and their ratio, from definitions against derived formulas
angles_deg = [10, 30, 45, 60, 90, 120, 180]
table = []
for deg in angles_deg:
    t = np.radians(deg)
    e_cell, e_cont = chain_energy(t, 1), uniform_energy(t)
    assert np.isclose(e_cell, 2 * A * S / d * (1 - np.cos(t)), rtol=1e-10, atol=0)
    assert np.isclose(e_cont, A * S / d * t**2, rtol=1e-7, atol=0)
    table.append((deg, e_cell / e_cont))
E_cell, E_cont = chain_energy(right, 1), uniform_energy(right)
ratio = E_cell / E_cont
assert abs(ratio - 8 / np.pi**2) < 1e-7
assert round(100 * (1 - ratio)) == 19

# Uniform rotation has less energy than other unit-length paths
rng = np.random.default_rng(3)
for _ in range(40):
    a, b, c = rng.uniform(-0.5, 0.5, 3)
    trial = path_energy(lambda s: direction(
        right * s + a * np.sin(np.pi * s) + b * np.sin(2 * np.pi * s),
        c * np.sin(np.pi * s)))
    assert trial > E_cont

# Straight interpolation (the chord) reproduces the cosine energy
m1, m2 = direction(0.0), direction(right)
E_chord = path_energy(lambda s: (1 - s) * m1 + s * m2)
assert np.isclose(E_chord, E_cell, rtol=1e-7, atol=0)
mid_length = np.linalg.norm((m1 + m2) / 2)
assert np.isclose(mid_length, np.cos(right / 2))

# Small-angle law of the deficit
x = sp.symbols('x', positive=True)
series = sp.series(1 - 2 * (1 - sp.cos(x)) / x**2, x, 0, 6).removeO()
assert sp.simplify(series - (x**2 / 12 - x**4 / 360)) == 0
angle_1pc = brentq(lambda t: 1 - chain_energy(t, 1) / uniform_energy(t) - 0.01,
                   0.1, 1.0)
assert abs(angle_1pc - np.sqrt(0.12)) < 0.01


# Torques by finite differences of the two energies
def torque(energy, t, h=1e-4):
    return (energy(t + h) - energy(t - h)) / (2 * h)


T_cell = torque(lambda t: chain_energy(t, 1), right)
T_cont = torque(uniform_energy, right)
assert np.isclose(T_cell / T_cont, 2 / np.pi, rtol=1e-5)
grid = np.arange(5, 176, 5)
torques = [torque(lambda t: chain_energy(t, 1), np.radians(g)) for g in grid]
assert grid[int(np.argmax(torques))] == 90

# Refinement: same end directions and distance, n equal steps
refined = []
for n in (1, 2, 3, 4, 8):
    r = chain_energy(right, n) / E_cont
    half = right / (2 * n)
    assert np.isclose(r, (np.sin(half) / half)**2, rtol=1e-7)
    refined.append((n, 90 / n, 1 - r))
assert np.isclose(refined[3][2] / refined[4][2], 4, rtol=0.02)

# Magnetostatics for variation along x only: density K_ms cos^2(phi)
K_ms = const.mu_0 * Ms**2 / 2
exchange_length = np.sqrt(A / K_ms)
strength = K_ms * d**2 / (2 * A)
s_grid = np.linspace(0, 1, 101)
solution = solve_bvp(
    lambda s, y: np.vstack([y[1], -strength * np.sin(2 * y[0])]),
    lambda ya, yb: np.array([ya[0], yb[0] - right]),
    s_grid, np.vstack([right * s_grid, right + 0 * s_grid]), tol=1e-8)
assert solution.success
bend = np.max(np.abs(solution.sol(s_grid)[0] - right * s_grid))
E_bent = A * S / d * np.sum(weights * solution.sol(nodes)[1]**2)
excess = E_bent / E_cont - 1
assert np.isclose(bend, strength / np.pi**2, rtol=0.05)
assert np.isclose(excess, 2 * bend**2, rtol=0.1)
E_ms = K_ms * S * d * np.sum(weights * np.cos(right * nodes)**2)
assert np.isclose(E_ms, K_ms * S * d / 2, rtol=1e-10, atol=0)
E_ms_bent = K_ms * S * d * np.sum(weights * np.cos(solution.sol(nodes)[0])**2)
assert E_bent + E_ms_bent < E_cont + E_ms

# Anisotropy scale and atomic lattice
E_aniso = K_aniso * S * d
layers = int(round(d / (lattice / 2)))
lattice_deficit = 1 - chain_energy(right, layers) / E_cont
assert 0 < lattice_deficit < 0.001


# Independent fluctuations on cones: mean dot product scales as moment squared
def mean_dot(theta):
    psi = 2 * np.pi * np.arange(24) / 24
    side = np.sqrt(1 - moment_factor**2)
    clouds = []
    for ang in (0.0, theta):
        e1, e2 = direction(ang + right), np.array([0.0, 0.0, 1.0])
        clouds.append(np.array([moment_factor * direction(ang)
                      + side * (np.cos(p) * e1 + np.sin(p) * e2) for p in psi]))
    assert np.allclose(np.linalg.norm(clouds[0], axis=1), 1)
    return np.mean(clouds[0] @ clouds[1].T)


A_factor = mean_dot(0.0) - mean_dot(right)
assert np.isclose(A_factor, moment_factor**2)
kT = const.k * 300
missing = E_cont - E_cell

print(f"exchange stiffness A = {A*1e12:.1f} pJ/m (rough)")
print(f"saturation magnetization Ms = {Ms/1e3:.0f} kA/m (rough)")
print(f"cell edge and centre distance d = {d*1e9:.1f} nm")
print(f"energy scale A*S/d = {A*S/d/eV:.4f} eV")
print(f"cosine pair energy at 90 deg = {E_cell/eV:.4f} eV = {E_cell:.4e} J")
print(f"uniform-rotation energy at 90 deg = {E_cont/eV:.4f} eV = {E_cont:.4e} J")
print(f"missing energy = {missing/eV:.4f} eV")
print(f"ratio cosine/continuum at 90 deg = {ratio:.4f}")
print(f"underestimate relative to continuum = {100*(1-ratio):.2f} %")
print(f"continuum excess relative to cosine = {100*(1/ratio-1):.2f} %")
print(f"leading estimate theta^2/12 at 90 deg = {100*right**2/12:.2f} %")
print(f"two-term estimate at 90 deg = {100*float(series.subs(x, right)):.2f} %")
for deg, value in table:
    print(f"angle {deg:3d} deg: ratio {value:.4f}, deficit {100*(1-value):.2f} %")
print(f"angle for 1 % deficit = {np.degrees(angle_1pc):.2f} deg")
print(f"midpoint length of straight interpolation = {mid_length:.4f}")
print(f"cosine torque at 90 deg = {T_cell/eV:.4f} eV/rad")
print(f"continuum torque at 90 deg = {T_cont/eV:.4f} eV/rad")
print(f"torque ratio at 90 deg = {T_cell/T_cont:.4f}")
for n, step, deficit in refined:
    print(f"{n} steps of {step:.2f} deg, spacing {d*1e9/n:.3f} nm: "
          f"deficit {100*deficit:.2f} %")
print(f"magnetostatic density mu0*Ms^2/2 = {K_ms/1e3:.1f} kJ/m^3")
print(f"exchange length = {exchange_length*1e9:.2f} nm")
print(f"magnetostatic energy, uniform rotation x to y = {E_ms/eV:.4f} eV")
print(f"magnetostatic/continuum exchange energy = {100*E_ms/E_cont:.1f} %")
print(f"largest bend of the rotation = {np.degrees(bend):.2f} deg")
print(f"exchange energy change by bending = {100*excess:.2f} %")
print(f"anisotropy constant = {K_aniso:.0f} J/m^3 (rough)")
print(f"anisotropy energy scale = {E_aniso/eV:.5f} eV")
print(f"fcc lattice constant = {lattice*1e9:.3f} nm (rough)")
print(f"atomic layer steps across d = {layers}")
print(f"lattice deficit of continuum reference = {100*lattice_deficit:.3f} %")
print(f"kT at 300 K = {kT/eV:.4f} eV")
print(f"missing energy / kT = {missing/kT:.2f}")
print(f"Ms(400 K)/Ms(300 K) = {moment_factor:.2f} (rough)")
print(f"fall of A from 300 K to 400 K = {100*(1-A_factor):.1f} % (rough)")
print(f"fall of continuum energy = {(1-A_factor)*E_cont/eV:.2f} eV (rough)")
print("tests ok")
```

It prints:

```
exchange stiffness A = 13.0 pJ/m (rough)
saturation magnetization Ms = 800 kA/m (rough)
cell edge and centre distance d = 5.0 nm
energy scale A*S/d = 0.4057 eV
cosine pair energy at 90 deg = 0.8114 eV = 1.3000e-19 J
uniform-rotation energy at 90 deg = 1.0010 eV = 1.6038e-19 J
missing energy = 0.1896 eV
ratio cosine/continuum at 90 deg = 0.8106
underestimate relative to continuum = 18.94 %
continuum excess relative to cosine = 23.37 %
leading estimate theta^2/12 at 90 deg = 20.56 %
two-term estimate at 90 deg = 18.87 %
angle  10 deg: ratio 0.9975, deficit 0.25 %
angle  30 deg: ratio 0.9774, deficit 2.26 %
angle  45 deg: ratio 0.9496, deficit 5.04 %
angle  60 deg: ratio 0.9119, deficit 8.81 %
angle  90 deg: ratio 0.8106, deficit 18.94 %
angle 120 deg: ratio 0.6839, deficit 31.61 %
angle 180 deg: ratio 0.4053, deficit 59.47 %
angle for 1 % deficit = 19.89 deg
midpoint length of straight interpolation = 0.7071
cosine torque at 90 deg = 0.8114 eV/rad
continuum torque at 90 deg = 1.2745 eV/rad
torque ratio at 90 deg = 0.6366
1 steps of 90.00 deg, spacing 5.000 nm: deficit 18.94 %
2 steps of 45.00 deg, spacing 2.500 nm: deficit 5.04 %
3 steps of 30.00 deg, spacing 1.667 nm: deficit 2.26 %
4 steps of 22.50 deg, spacing 1.250 nm: deficit 1.28 %
8 steps of 11.25 deg, spacing 0.625 nm: deficit 0.32 %
magnetostatic density mu0*Ms^2/2 = 402.1 kJ/m^3
exchange length = 5.69 nm
magnetostatic energy, uniform rotation x to y = 0.1569 eV
magnetostatic/continuum exchange energy = 15.7 %
largest bend of the rotation = 2.24 deg
exchange energy change by bending = 0.31 %
anisotropy constant = 500 J/m^3 (rough)
anisotropy energy scale = 0.00039 eV
fcc lattice constant = 0.355 nm (rough)
atomic layer steps across d = 28
lattice deficit of continuum reference = 0.026 %
kT at 300 K = 0.0259 eV
missing energy / kT = 7.33
Ms(400 K)/Ms(300 K) = 0.95 (rough)
fall of A from 300 K to 400 K = 9.8 % (rough)
fall of continuum energy = 0.10 eV (rough)
tests ok
```
